# Sound speed and superlattice period from a folded-phonon Raman doublet

## The problem

A superlattice is a stack of two alternating layers, 1 and 2, repeated with period $d$. Its Raman spectrum, taken in backscattering with light of vacuum wavelength $\lambda=532$ nm, shows two sharp lines. Their centre lies at a frequency shift $f_0=1.00$ THz, and the distance between them is $\Delta=0.132$ THz. The refractive index is $n=3.5$. The lines are assigned to first-order folded longitudinal acoustic phonons. What are the sound speed $v$ along the growth axis and the period $d$?

Light enters and leaves along the growth axis $z$. The index is taken as uniform, and frequencies are ordinary ones, $f=\omega/2\pi$. Lengths in nm and times in ps are convenient: $1\ \text{nm/ps}=1\ \text{km/s}$, and $1$ THz is $1$ per ps.

The peaks themselves lie at

$$f_-=f_0-\frac{\Delta}{2}=0.934\ \text{THz},\qquad f_+=f_0+\frac{\Delta}{2}=1.066\ \text{THz}.$$

## A first estimate by scaling

Two lengths are available to a phonon in this experiment. The light has wavelength $\lambda/n$ inside the sample, and the structure has period $d$. A sound wave whose wavelength is comparable with a length $\ell$ has a frequency of order $v/\ell$.

The centre belongs to the structure, since folding brings waves of wavelength near $d$ within reach of the light. The splitting belongs to the light, since it would vanish if the light carried no momentum, as long as the interfaces reflect no sound. Hence

$$f_0\sim\frac{v}{d},\qquad \Delta\sim\frac{nv}{\lambda}.$$

The second relation gives

$$v\sim\frac{\lambda\Delta}{n}=\frac{532\times0.132}{3.5}\ \text{nm/ps}\approx 20\ \text{km/s},$$

and the first then gives $d\sim v/f_0\approx20$ nm. Scaling fixes how the answers depend on the data, but it leaves the numerical factors open. These must come from the scattering geometry.

## The exact solution of the ideal model

The ideal model neglects sound reflection at the interfaces and the discreteness of the atomic planes. Absorption and the small loss of photon frequency are neglected as well. Each is restored below.

**The wavevector supplied by the light.** Inside the sample the incident field varies as $e^{ik_0z}$, with $k_0=2\pi n/\lambda$. The backscattered field varies as $e^{-ik_0z}$. The scattering amplitude contains the incident field times the complex conjugate of the outgoing one, so the two phases add:

$$e^{ik_0z}\left(e^{-ik_0z}\right)^*=e^{2ik_0z}=e^{iqz},\qquad q=2k_0=\frac{4\pi n}{\lambda}.$$

For the given data $q=0.0827\ \text{nm}^{-1}$.

**The wavevectors supplied by the structure.** Strain changes the dielectric response in proportion to a photoelastic coefficient $p(z)$. This coefficient differs between the layers and has period $d$, so that

$$p(z)=\sum_m p_m e^{imGz},\qquad G=\frac{2\pi}{d}.$$

Consider first a medium with one sound speed. When a phonon of wavevector $k$ is created, its strain enters as $e^{-ikz}$, and the amplitude is

$$A(k)\propto\int p(z)\,e^{i(q-k)z}\,dz=\sum_m p_m\int e^{i(q+mG-k)z}\,dz .$$

In a long sample each integral is large only where its phase is stationary, which means $k=q+mG$. Three cases matter here:

- $m=0$ gives $k=q$, the ordinary Brillouin line.
- $m=+1$ gives $k=G+q$.
- $m=-1$ gives $k=q-G$. For $q<G$ this is negative, so the wave travels the opposite way, with $|k|=G-q$.

Since $f=v|k|/2\pi$, the last two lines lie at

$$f_\pm=\frac{v}{2\pi}(G\pm q)=\frac vd\pm\frac{2nv}{\lambda}.$$

**Layers with different sound speeds.** Let the layers have thicknesses $d_1,d_2$ and speeds $v_1,v_2$, but equal acoustic impedance $Z=\rho v$, where $\rho$ is the density. No sound is then reflected. A wave crossing one period gains the phase $\omega T$, with $T=d_1/v_1+d_2/v_2$. A Bloch wave of reduced wavevector $q$ must gain $\pm qd$ up to a multiple of $2\pi$, so the first folded pair obeys $\omega T=2\pi\pm qd$. Division by $2\pi T$ gives the same $f_\pm$, provided that

$$v=\frac dT=\frac{d}{d_1/v_1+d_2/v_2}.$$

The speed in the formula is therefore the transit-time speed, not the thickness average of $v_1$ and $v_2$.

**Inversion.** Half the sum of the two frequencies removes the light, and their difference removes the period:

$$f_0=\frac{f_++f_-}{2}=\frac vd,\qquad \Delta=f_+-f_-=\frac{4nv}{\lambda}.$$

Solving the second relation for $v$ and then the first for $d$,

$$\boxed{v=\frac{\lambda\Delta}{4n},\qquad d=\frac{v}{f_0}=\frac{\lambda}{4n}\,\frac{\Delta}{f_0}.}$$

The length $\lambda/(4n)$ is $38.0$ nm. The results are

$$v=38.0\times0.132\ \text{nm/ps}=5.02\ \text{km/s},\qquad d=38.0\times\frac{0.132}{1.00}\ \text{nm}=5.02\ \text{nm}.$$

The two numerical values agree because $f_0$ happens to be $1.00$ THz. The period depends only on the ratio of the two measured frequencies, so a common scale error of the frequency axis changes $v$ but leaves $d$ unchanged.

**Consistency of the assignment.** In the usual ordering of the lines, the Brillouin line at $vq/2\pi$ lies below the lower folded line at $v(G-q)/2\pi$. This requires the light wavevector to lie inside the first mini-zone, $q<\pi/d$. From the results above,

$$\frac{q}{\pi/d}=\frac{4nd}{\lambda}=\frac{\Delta}{f_0}=0.132 .$$

The condition is thus the same as $\Delta<f_0$, and it is met. The boxed formulas themselves need only the weaker condition $q<G$ used above.

**Two tests.** The scattering integral was summed directly for a sample of 120 periods with $v=5300$ m/s, $d=6.000$ nm and the same light and index. The photoelastic coefficient was $1.0$ in one half of each period and $0.2$ in the other. The peaks appeared at $0.8136$ and $0.9530$ THz, and the boxed formulas returned $5297$ m/s and $5.997$ nm. The frequency step of $0.0002$ THz, about $0.14\,\%$ of the splitting, covers the difference. With a uniform coefficient of $0.6$, the largest intensity between $0.5$ and $1.2$ THz was below $1\,\%$ of the former peaks. In an acoustically uniform medium, the doublet thus needs photoelastic modulation.

The second test took layers of $2.0$ and $3.0$ nm with speeds of $4700$ and $5600$ m/s and equal impedance. The vibration frequencies were found by diagonalization. The formulas recovered the transit-time speed and the period to within $0.1\,\%$.

## Comparison of the two

The scaling estimate is too large by a factor of $4$ in both quantities. Its dependence on $\lambda$, $n$, $\Delta$ and $f_0$ is right. The factor is made of two doublings. Reversal of the light gives $q=2k_0$, not $k_0$. The splitting then counts $q$ twice, since one line moves up by $vq/2\pi$ and the other moves down by the same amount.

The centre needed no correction, because a wavevector $2\pi/d$ means a wavelength of exactly $d$. The estimate of $d$ was wrong because it inherited the error in $v$.

## When the interfaces reflect sound

Real layers differ in impedance. To include this, follow the displacement $u$ and the scaled stress $s=\rho v^2u'/\omega$ through layer $j$. The crossing takes a time $\tau_j=d_j/v_j$ and gives a phase $\varphi_j=\omega\tau_j$. The wave equation has solutions $\cos(\omega z/v_j)$ and $\sin(\omega z/v_j)$. Fitting them to the values at the entrance gives

$$\begin{pmatrix}u\\ s\end{pmatrix}_{\rm out}=M_j\begin{pmatrix}u\\ s\end{pmatrix}_{\rm in},\qquad M_j=\begin{pmatrix}\cos\varphi_j&\sin\varphi_j/Z_j\\-Z_j\sin\varphi_j&\cos\varphi_j\end{pmatrix}.$$

Displacement and stress are continuous at an interface, so one period is described by $M_2M_1$. Each factor has determinant $1$, and so has the product. A Bloch wave is multiplied by $e^{\pm iqd}$ over a period. These are the two eigenvalues, and their sum is the trace:

$$2\cos qd=2\cos\varphi_1\cos\varphi_2-\left(\frac{Z_1}{Z_2}+\frac{Z_2}{Z_1}\right)\sin\varphi_1\sin\varphi_2 .$$

This is the Rytov relation. Define the contrast $\varepsilon=|Z_1-Z_2|/\sqrt{Z_1Z_2}$. Then $Z_1/Z_2+Z_2/Z_1=2+\varepsilon^2$, and the addition theorem for the cosine gives

$$\cos qd=\cos\omega T-\frac{\varepsilon^2}{2}\sin\varphi_1\sin\varphi_2 .$$

For $\varepsilon=0$ the ideal model returns. For small $\varepsilon$ and small $qd$, set $\omega T=2\pi+\delta$. To leading order $\varphi_1=\theta=2\pi\tau_1/T$ and $\varphi_2=2\pi-\theta$, so the product of sines is $-\sin^2\theta$. Expanding both cosines to second order,

$$1-\frac{(qd)^2}{2}=1-\frac{\delta^2}{2}+\frac{\varepsilon^2}{2}\sin^2\theta
\quad\Longrightarrow\quad \delta^2=(qd)^2+\varepsilon^2\sin^2\theta .$$

The two roots $\pm|\delta|$ correspond to $f=(2\pi\pm|\delta|)/(2\pi T)$. To this order their centre is $1/T=f_0$ and their distance is $\Delta=|\delta|/(\pi T)$. With $d/T=v$ and $q=4\pi n/\lambda$,

$$\Delta^2\approx\left(\frac{4nv}{\lambda}\right)^2+g^2,\qquad g=\frac{\varepsilon f_0}{\pi}\left|\sin\frac{2\pi\tau_1}{T}\right| .$$

Here $g$ is the gap that remains at $q=0$. When $g$ is appreciable, part of the measured splitting is due to the gap, and the simple formula overestimates $v$. At equal transit times $g$ vanishes, and only small corrections of relative order $\varepsilon^2$ remain.

These statements were tested by diagonalization for $T=1$ ps, with layer speeds of $4700$ and $5600$ m/s and densities of $5300$ and $3800$ kg/m³. With $70\,\%$ of the transit time in layer 1, the formulas for $g$ and $\Delta$ held to within $1\,\%$. At equal transit times the gap was below $0.001$ THz.

**Size of the effect.** For these layers $\varepsilon=0.158$, and the largest possible first-order gap is $0.050$ THz, which is not small beside $0.132$ THz. How much of it is present depends on the layer thicknesses, which the doublet does not give directly. One may ask, however, which superlattice made of these layers would produce the stated doublet. A search of the Rytov relation, with layer 1 taking between $1\,\%$ and $99\,\%$ of the transit time, found one solution:

- a transit-time share of $0.866$ for layer 1, with thicknesses of $4.07$ and $0.75$ nm;
- a speed $v=4.82$ km/s and a period $d=4.82$ nm.

The speed follows from $d=v_1\tau_1+v_2\tau_2$, which gives $v=0.866\times4.70+0.134\times5.60=4.82$ km/s. The light contributes $4.82/38.0=0.127$ THz to the splitting and the gap is $0.0375$ THz, so

$$\sqrt{0.127^2+0.0375^2}\ \text{THz}\approx0.132\ \text{THz}.$$

Relative to this solution, the simple formulas are $4.1\,\%$ too high in both speed and period.

**A way to detect the gap.** In the ideal model the Brillouin line lies at $vq/2\pi=\Delta/2=0.0660$ THz. In the superlattice just found the speed is lower, and $vq/2\pi$ is $0.0634$ THz. The line lies at $0.0633$ THz, close to this value, because at low frequency the impedance contrast lowers the sound speed only in second order in $\varepsilon$. Measuring this line as well gives

$$g\approx\sqrt{\Delta^2-(2f_{\rm B})^2}=\sqrt{0.132^2-0.1266^2}\ \text{THz}\approx0.037\ \text{THz},$$

where $f_{\rm B}$ is the Brillouin frequency. This holds within the elastic model, and it needs precise data, because two nearly equal squares are subtracted: opposite errors of $0.0005$ THz in $\Delta$ and $f_{\rm B}$ move $g$ between about $0.032$ and $0.042$ THz. Atomic dispersion acts in the opposite sense, as the next section shows, and can hide part of the gap.

## When atomic planes matter

A phonon with a wavelength near $5$ nm spans only a few tens of atomic planes. To size the effect, replace the medium by equal planes of mass $M$ and spacing $a$, joined by springs $K$. A wave $u_j\propto e^{i(kaj-\omega t)}$ in $M\ddot u_j=K(u_{j+1}+u_{j-1}-2u_j)$ gives

$$M\omega^2=2K(1-\cos ka)=4K\sin^2\frac{ka}{2}.$$

At small $k$ this becomes $\omega=vk$ with $v=a\sqrt{K/M}$. Hence, for $0<k<\pi/a$,

$$f(k)=\frac{v}{\pi a}\sin\frac{ka}{2}.$$

The doublet still has $k=G\pm q$. Adding and subtracting the two sines,

$$f_0=\frac{v}{\pi a}\sin\frac{Ga}{2}\cos\frac{qa}{2},\qquad
\Delta=\frac{2v}{\pi a}\cos\frac{Ga}{2}\sin\frac{qa}{2}.$$

Division removes $v$, and $Ga/2=\pi a/d$:

$$\tan\frac{\pi a}{d}=\frac{2f_0}{\Delta}\tan\frac{qa}{2},\qquad
v=\frac{\pi a f_0}{\sin(\pi a/d)\cos(qa/2)} .$$

Take a rough spacing $a=0.283$ nm. In GaAs grown along a cube axis this is one monolayer, a pair of atomic planes, which the model moves as a rigid unit. The formulas then give $v=5.09$ km/s and $d=5.07$ nm. The simple formulas are $1.5\,\%$ and $1.0\,\%$ too low relative to these values. For small $a$ both corrections vary as $a^2$, so equal single planes at half the spacing would make them about four times smaller. Equal planes are a fair picture of GaAs, whose two atoms have nearly the same mass. With the unequal masses of Al and As and nearest-plane springs, the corrections are about $0.65\,\%$ and $0.43\,\%$, only some $2.4$ times smaller. In both cases the rigid units overstate the effect. The splitting measures the slope of $f(k)$ near $k=G$, a group velocity, which is smaller than the low-frequency speed by the factor $\cos(\pi a/d)$ for small $qa$. The centre measures $f/k$, which falls less.

## Effects of the light

**Photon frequency loss.** A photon that creates a phonon leaves with its frequency lowered by $f$, so its wavevector is smaller by $2\pi n_gf/c$, where $n_g$ is the group index. Each line has its own $q$, and

$$f_\pm=\frac vd\pm v\left(\frac{2n}{\lambda}-\frac{n_gf_\pm}{c}\right).$$

Subtraction, with $f_++f_-\approx2f_0$ in the small term, gives $\Delta\approx4nv/\lambda-2vn_gf_0/c$. With the laser frequency $\nu_0=c/\lambda=563.5$ THz and a rough $n_g=5$, the relative reduction is

$$\frac{n_gf_0}{2n\nu_0}=\frac{5\times1.00}{2\times3.5\times563.5}\approx0.13\,\% .$$

**Absorption.** If the index has an imaginary part $\kappa$, the product of the two light fields decays as $e^{-\alpha z}$, with $\alpha=4\pi\kappa/\lambda$. For a thick sample, the integral over depth gives an intensity proportional to $1/[\alpha^2+(k-k_{\rm peak})^2]$. Its full width at half maximum is $2\alpha$ in $k$, and so $2\alpha v/2\pi=4\kappa v/\lambda$ in frequency. For a rough $\kappa=0.15$ this is $0.0057$ THz, about $4\,\%$ of the splitting. Bulk GaAs absorbs more strongly at 532 nm, with $\kappa$ of roughly $0.3$, which gives about $0.011$ THz or $9\,\%$ of the splitting. In either case the lines are broadened but remain well separated.

**Index error.** At fixed $\lambda$ and $\Delta$, $v$ varies as $1/n$. An index of $3.4$ gives $5.16$ km/s and an index of $3.6$ gives $4.88$ km/s, a change of about $3\,\%$ either way. At fixed $f_0$ the period changes by the same factor. The last digit of $\Delta$ matters less: an uncertainty of $0.0005$ THz is $0.4\,\%$.

## The numbers beside a real case

The layer speeds, densities and monolayer spacing are rough values in the regime of GaAs/AlAs superlattices, with layer 1 resembling GaAs. The simple result of $5.02$ km/s lies between the two layer speeds, as a transit-time average must. The index needs more care. At 532 nm it is roughly $4.1$ for GaAs and $3.3$ for AlAs, so $3.5$ suits a stack rich in AlAs. The mismatch solution found above is instead rich in layer 1. It sizes the gap error at the stated index, but it does not describe a consistent GaAs/AlAs sample. Its $0.75$ nm layer is also not a whole number of monolayers.

An index of $4.0$, closer to that of a GaAs-rich stack, would lower the simple result to $17.56/4.0=4.39$ km/s, where $17.56$ km/s is $\lambda\Delta/4$. That is below the speeds of both layers, which no transit-time average can be. A stack rich in AlAs does not fit either. Without a gap the doublet requires $nv=17.56$ km/s, while the rough values give $3.3\times5.6=18.5$ km/s for AlAs and $4.1\times4.7=19.3$ km/s for GaAs, and mixed stacks do not fall below the smaller of these. An appreciable gap would widen the splitting, and atomic dispersion and the second-order effect of the impedance contrast narrow it by too little. With these rough values, no GaAs/AlAs superlattice gives exactly the stated doublet, so the data serve as an exercise and not as a measurement on that system.

In a real analysis the index must therefore be tied to the composition, and the gap must be found separately. It follows from the thicknesses, speeds and densities of the layers, or from the Brillouin line if atomic dispersion is allowed for.

With the index held at $3.5$, the neglected effects in the cases worked out above are a few per cent and partly opposed. At the same impedance contrast but with other layer speeds, the largest possible gap would make the simple values about $8\,\%$ too high. The doublet supports $v\approx5.0$ km/s and $d\approx5.0$ nm, with an uncertainty of several per cent, of which the rounding of the peak positions to $0.001$ THz accounts for less than $1\,\%$. The main values used are listed in the numerical output below.

## Computed values

```
Input: centre 1.00 THz, splitting 0.132 THz
Input: wavelength 532 nm, index 3.5
Doublet peaks: 0.934 and 1.066 THz
Phonon wavevector q: 0.08267 1/nm
Length wavelength/(4n): 38.00 nm
RESULT sound speed: 5016 m/s = 5.02 km/s
RESULT period: 5.016 nm
Mini-zone edge pi/d: 0.6263 1/nm; q/(pi/d): 0.132
Brillouin line of ideal model: 0.0660 THz
Hidden test: true speed 5300 m/s, period 6.000 nm
Hidden test: peaks 0.8136, 0.9530 THz
Hidden test: found 5297 m/s, 5.997 nm
Rough layer speeds: 4700, 5600 m/s
Rough layer densities: 5300, 3800 kg/m^3
Impedance contrast eps: 0.1577
Largest possible first-order gap: 0.0502 THz
With mismatch: transit-time share of layer 1: 0.866
With mismatch: layers 4.07 and 0.75 nm
With mismatch: gap 0.0375 THz
With mismatch: speed 4821 m/s, period 4.817 nm
With mismatch: Brillouin line 0.0633 THz
Simple speed too high by mismatch: 4.1 %
Simple period too high by mismatch: 4.1 %
Rough atomic plane spacing: 0.283 nm
With dispersion: speed 5094 m/s, period 5.068 nm
Simple speed too low by dispersion: 1.5 %
Simple period too low by dispersion: 1.0 %
Laser frequency: 563.5 THz; rough group index 5.0
Splitting lowered by photon frequency loss: 0.13 %
Rough extinction coefficient: 0.15
Absorption full width of each line: 0.0057 THz
Speed if index is 3.4: 5164 m/s
Speed if index is 3.6: 4877 m/s
```
